# Spin-orbit second variation with local orbitals: error bounds and radial model, part 1

(Sections cited here and not found follow in the second part.)

## 1. The situation

Write the radial part of an orbital as $P(r)/r$. Near a heavy point nucleus $P$ rises roughly linearly from the origin for a $p_{1/2}$ electron and with a markedly higher power for a scalar-relativistic $p$ function (as $r^{0.81}$ and $r^{1.63}$ at $Z=80$, section 2.2). An LAPW basis is augmented with scalar-relativistic radial functions, so it cannot describe the $p_{1/2}$ shape. The cure is a local orbital (LO) built from the $p_{1/2}$ radial solution. With it, a direct diagonalization of the two-component Hamiltonian describes the $p_{1/2}$ level accurately (section 6.1); the $p_{3/2}$ level is improved but not cured (section 6.3).

The direct diagonalization has twice the dimension of the scalar problem, and second variation (SV) avoids it: the scalar-relativistic Hamiltonian $H_0$ is diagonalized first, and $H=H_0+W$, with $W$ the spin-orbit operator, is then diagonalized among the lowest $N$ eigenstates of $H_0$. The two devices work against each other. The new shape carried by the LO is of no use to the low eigenstates of $H_0$, so it ends up in the high ones, and these are the states that SV discards. The scheme treated here, SVLO, keeps the lowest $N$ eigenstates and adds the LOs as basis functions in their own right. The basis is then not orthogonal and the eigenproblem is a generalized one.

The gain has a definite scope. Augmentation removes the need for high empty states only for the part of the spin-orbit eigenvector that the LOs carry. The augmented-wave part still has to converge with $N$; section 5 shows, for the lowest state of a spherical model, that it is driven by a bounded source in which $W$ enters only through a few numbers such as the level shift, and whose part on the discarded states is small when the LO is built at the energy of the $p_{1/2}$ level and little of the state leaks out of the sphere. All SV and SVLO errors below are measured from the full diagonalization in the same LAPW+LO basis, which neither scheme can improve on. Hartree atomic units are used, $c=1/\alpha$, and the potential is a fixed mean field.

## 2. Hamiltonian and behaviour at the nucleus

### 2.1 Splitting the ZORA Hamiltonian

The ZORA Hamiltonian is $H=\boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p+V$ with $K=c^2/(2c^2-V)$. The Pauli identity $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijk}\sigma_k$ gives

$$\boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p=\mathbf p\cdot K\mathbf p+i\,\boldsymbol\sigma\cdot(\mathbf p\times K\mathbf p).$$

With $\mathbf p=-i\nabla$ and $\mathbf p\times\mathbf p=0$ one has $\mathbf p\times K\mathbf p=-i\,\nabla K\times\mathbf p$, so the last term is $\boldsymbol\sigma\cdot(\nabla K\times\mathbf p)$. For a spherical potential $\nabla K=K'\,\mathbf r/r$, and

$$H_0=\mathbf p\cdot K\mathbf p+V,\qquad W=\frac{K'}{r}\,\boldsymbol\sigma\cdot\mathbf L,\qquad K'=\frac{c^2V'}{(2c^2-V)^2}. \tag{1}$$

From $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ follows $\boldsymbol\sigma\cdot\mathbf L=j(j+1)-l(l+1)-3/4$, which equals $l$ for $j=l+\tfrac12$ and $-(l+1)$ for $j=l-\tfrac12$. Setting $\kappa=-(l+1)$ in the first case and $\kappa=l$ in the second, both read $\boldsymbol\sigma\cdot\mathbf L=-(\kappa+1)$, and $\kappa(\kappa+1)=l(l+1)$. For $p_{1/2}$, $\kappa=1$ and $W=-2K'/r$; for $p_{3/2}$, $\kappa=-2$ and $W=+K'/r$. Where $V'\ge0$, $W$ is non-positive in the $p_{1/2}$ channel and non-negative in the $p_{3/2}$ channel.

For a function $P(r)/r$ times a spherical harmonic, $\partial_r(P/r)=(P'-P/r)/r$, and the expectation value of $H_0$ is the quadratic form

$$h_0[P]=\int\Big\{K\Big[\Big(P'-\frac Pr\Big)^2+\frac{l(l+1)}{r^2}P^2\Big]+VP^2\Big\}\,dr. \tag{2}$$

The full form in channel $\kappa$ factorizes. Expanding the squares,

$$\Big(P'+\frac{\kappa P}{r}\Big)^2-\Big(P'-\frac Pr\Big)^2-\frac{l(l+1)}{r^2}P^2=2(\kappa+1)\frac{PP'}{r}+\big[\kappa^2-1-\kappa(\kappa+1)\big]\frac{P^2}{r^2}.$$

The bracket equals $-(\kappa+1)$, so the right side is $(\kappa+1)[(P^2)'/r-P^2/r^2]=(\kappa+1)(P^2/r)'$. Multiplying by $K$ and integrating by parts gives $-(\kappa+1)\int K'P^2/r\,dr$ plus the boundary term $(\kappa+1)KP^2/r$. That term vanishes at the origin and at an outer wall where $P=0$, and it cancels across a sphere boundary when $K$ and $P$ are continuous. Therefore

$$h[P]=h_0[P]+\langle P|W|P\rangle=\int\Big\{K\Big(P'+\frac{\kappa P}{r}\Big)^2+VP^2\Big\}\,dr. \tag{3}$$

The program builds the matrices of (3) and of $H_0+W$ separately, for $\kappa=1$ and $\kappa=-2$, and asserts that they agree; this fixes the sign and factor of $W$.

### 2.2 Radial equations and exponents

Both forms have the structure $\int\{K(P'+\kappa'P/r)^2+(\lambda K/r^2+V)P^2\}$, with $(\kappa',\lambda)=(-1,\,l(l+1))$ for $H_0$ and $(\kappa,0)$ for $H$. Define $G=K(P'+\kappa'P/r)$. Varying $P$ at fixed norm and moving the derivative off $\delta P$ gives $-G'+\kappa'G/r+(\lambda K/r^2+V-E)P=0$, that is

$$P'=-\frac{\kappa'}{r}P+\frac GK,\qquad G'=\frac{\kappa'}{r}G+\Big(\frac{\lambda K}{r^2}+V-E\Big)P. \tag{4}$$

For a point nucleus and $r\ll Z/2c^2$ one has $V\to-Z/r$ and $K\to c^2r/Z$. Inserting $P=p\,r^\gamma$, $G=g\,r^\gamma$ and keeping the $1/r$ terms gives $(\gamma+\kappa')p=(Z/c^2)g$ and $(\gamma-\kappa')g=(\lambda c^2/Z-Z)p$. The product of the two equations yields

$$\gamma=\sqrt{\kappa'^2+\lambda-Z^2/c^2}. \tag{5}$$

For $l=1$ the radicands are $3-Z^2/c^2$ (scalar), $1-Z^2/c^2$ ($p_{1/2}$) and $4-Z^2/c^2$ ($p_{3/2}$). At $Z=80$, $c=137.0360$, $Z^2/c^2=0.3408$ and the exponents are $1.6307$, $0.8119$ and $1.9129$; the program recovers them by integrating (4) from an arbitrary starting condition.

Let $u$ solve the scalar equation at energy $E_0$ and let $\dot u=\partial u/\partial E$, so that $(H_0-E_0)\dot u=u$. Differentiating (4) adds the source $-P\sim r^{\gamma}$ to the equation for $\dot G'$, so $\dot u$ starts at $r^{\gamma+1}$ apart from an admixture of $u$. Every combination $au+b\dot u$ therefore starts with the power $r^{1.63}$ or a higher one and cannot follow $r^{0.81}$.

The mismatch is not confined to $r<Z/2c^2=0.00213$ bohr. For $Z/2c^2\ll r\ll1/Z$, $K\approx\tfrac12$, $K'\approx Z/(4c^2r^2)$, and $W\approx-Z/(2c^2r^3)$ for $p_{1/2}$. To first order in $W$, with $P=r^2+\delta P$, the dominant terms are $-\tfrac12\delta P''+\delta P/r^2=-Wr^2=Z/(2c^2r)$, solved by $\delta P=(Z/2c^2)\,r$. (The $K'$ term of $H_0$ gives $u$ a linear piece $(Z/4c^2)\,r$ of its own, since $H_0r^2$ contains $-K'r$; that piece is already in the basis, and $\delta P$ is the additional one.) The spin-orbit correction is linear in $r$ where the unperturbed function is quadratic to leading order, and a linear function pays a larger centrifugal energy $1/r^2$ per unit norm. This is the shape that the LO supplies. At $Z=80$ the two ends of the range $Z/2c^2\ll r\ll1/Z$ differ only by a factor $2c^2/Z^2\approx5.9$, so there these powers are a guide and not accurate exponents.

## 3. The scheme

### 3.1 First variation and SV

The basis has $M=N_L+n_\phi$ functions: $N_L$ augmented waves, equal to $au+b\dot u$ in each sphere and matched in value and slope at the radius $R$, and $n_\phi$ LOs $\phi_\mu$, zero outside their sphere. A $p_{1/2}$ LO has the radial part

$$\phi=\mathcal N\,(u_{\kappa=1}+a_\phi u+b_\phi\dot u),\qquad\phi(R)=\phi'(R)=0,\qquad\langle\phi|\phi\rangle=1,$$

multiplied by $Y_{1m}$ and used with both spins. First variation solves $H_0C=SC\varepsilon$, $C^\dagger SC=1$, giving $\psi_n$ and $\varepsilon_1\le\varepsilon_2\le\dots\le\varepsilon_M$. The $\psi_n$ are an orthonormal basis of the same $M$-dimensional space. $P_N$ projects on the first $N$ of them and $Q_N=1-P_N$ on the rest of that space.

SV diagonalizes $\varepsilon_n\delta_{nm}\delta_{\sigma\sigma'}+\langle\psi_n\sigma|W|\psi_m\sigma'\rangle$ for $n,m\le N$, an ordinary problem of size $2N$. (For collinear magnetism $H_0$ depends on spin and everything spin-diagonal below is done once per spin.)

### 3.2 SVLO matrices

Take the basis $\{\psi_1,\dots,\psi_N,\phi_1,\dots,\phi_{n_\phi}\}$ times spin, and define $w_{n\mu}=\langle\psi_n|\phi_\mu\rangle=(C^\dagger S)_{n,\mu}$. Because $\phi_\mu$ belongs to the first-variational basis, the eigenvalue equation holds against it: $\langle\psi_n|H_0|\phi_\mu\rangle=\varepsilon_nw_{n\mu}$. The spin-diagonal blocks are

$$\bar S=\begin{pmatrix}1&w\\ w^\dagger&S_{\phi\phi}\end{pmatrix},\qquad\bar H_0=\begin{pmatrix}\varepsilon&\varepsilon w\\ w^\dagger\varepsilon&H_{0,\phi\phi}\end{pmatrix}, \tag{6}$$

where $S_{\phi\phi}$ and $H_{0,\phi\phi}$ are copied from the first-variational matrices. The problem to solve is

$$(\bar H_0\otimes1+\bar W)\,y=\theta\,(\bar S\otimes1)\,y. \tag{7}$$

An equivalent basis comes from deleting the LO coefficients of each eigenvector. If $\psi_n=\tilde\psi_n+\sum_\mu\phi_\mu c_{\mu n}$, with $\tilde\psi_n$ a pure augmented-wave function, then

$$(\tilde\psi,\phi)=(\psi,\phi)\,U,\qquad U=\begin{pmatrix}1&0\\-c&1\end{pmatrix},\qquad\det U=1 .$$

$U$ is invertible, so the span and the eigenvalues $\theta$ are unchanged. The first form is called unstripped and the second stripped. The program solves the stripped form from the original matrices and the unstripped form from (6), and asserts equal lowest eigenvalues at every $N\le N_L$.

The spaces are nested: SV($N$) $\subset$ SVLO($N$) $\subset$ full, and each grows with $N$. The min-max principle then gives, for every eigenvalue index $k$,

$$E_k\le\theta_k^{\rm SVLO}(N)\le\theta_k^{\rm SV}(N),$$

both Ritz values being non-increasing in $N$. This needs no assumption on the sign of $W$.

### 3.3 Linear independence

Subtracting $w^\dagger$ times the first block row of $\bar S$ from the second leaves a block-triangular matrix, so $\det\bar S=\det(S_{\phi\phi}-w^\dagger w)$. Since $(w^\dagger w)_{\mu\nu}=\langle\phi_\mu|P_N|\phi_\nu\rangle$, this is the Gram determinant of the functions $Q_N\phi_\mu$. For one normalized LO, completeness of the $\psi_n$ gives

$$\det\bar S=1-\sum_{n\le N}|w_n|^2=\sum_{n>N}|w_n|^2\equiv\tau_N. \tag{8}$$

In that case $\bar S$ acts as the identity on vectors $(v,0)$ with $v\perp w$, and on the plane spanned by $(w/|w|,0)$ and $(0,1)$ it has eigenvalues $1\pm|w|$ with $|w|=\sqrt{1-\tau_N}$. The smallest is close to $\tau_N/2$ for small $\tau_N$. Three consequences follow. The basis is independent exactly when the LOs have independent components above state $N$. At $N=N_L$ it has $M$ members, and if independent it spans the full space, so SVLO is exact. For $N>N_L$ it has more members than the space has dimensions and $\bar S$ is singular. The quantity that makes SV converge slowly, LO weight in high states, is the same quantity that keeps $\bar S$ well conditioned.

## 4. Implementation

### 4.1 Pseudocode

```
input: S, H0 (size M = NL + nlo); sphere coefficients B; N; tol
1  solve H0 C = S C eps for the lowest N pairs
2  T = [ C with its LO rows set to zero | unit vectors of the LOs ]
3  Sb = T^+ S T ;  H0b = T^+ H0 T            (size N' = N + nlo)
4  d = diag(Sb)^(-1/2); scale T, Sb, H0b to unit diagonal of Sb
5  Sb = U diag(s) U^+ ; keep s_i > tol * max(s)
   X = U_kept diag(s_kept)^(-1/2)
6  A = B T X        (coefficients of radial function x Y_lm)
7  for spins p, q:  Wb[p,q] = A^+ omega[p,q] A
   omega = radial integrals of K'/r  x  <lm p| sigma.L |l m' q>
8  Hb = (X^+ H0b X) (x) 1_spin + Wb ; solve Hb v = theta v
9  x_p = T X v_p    (LAPW+LO coefficients of spin component p)
output: theta, x  with  sum_p x_p^+ S x_p = 1
```

Step 5 is canonical orthogonalization: $X^\dagger\bar SX=1$, so step 8 is an ordinary Hermitian problem, and directions of negligible norm are dropped. Because $\bar S$ does not depend on spin, it is diagonalized at size $N'$, not $2N'$. Steps 6 and 7 assume that $W$ is kept only inside the spheres, in spherical form. There every basis function is a finite sum of radial functions times $Y_{lm}$, so $W=B^\dagger\omega B$ holds exactly, with $\omega$ block-diagonal in atom and $l$. Step 9 returns to the original basis, so density routines written for LAPW+LO coefficients need no change. Force routines need more care: Pulay terms derived for a vector that is stationary in the full basis do not carry over to a truncated SVLO vector, and $W$ adds a force term of its own. If step 2 is replaced by the unstripped choice, step 3 can be read from (6).

A third form removes the overlap analytically. With $\phi^\perp=Q_N\phi=\phi-\sum_n\psi_nw_n$, one has $\langle\psi_n|\phi^\perp\rangle=0$ and $\langle\psi_n|H_0|\phi^\perp\rangle=\varepsilon_nw_n-\varepsilon_nw_n=0$. The LO blocks become $S_{\phi\phi}-w^\dagger w$ and $H_{0,\phi\phi}-2w^\dagger\varepsilon w+w^\dagger\varepsilon w=H_{0,\phi\phi}-w^\dagger\varepsilon w$, and only an $n_\phi\times n_\phi$ matrix has to be orthogonalized. In this view SVLO is SV with $n_\phi$ extra states, each a fixed superposition of all discarded eigenstates.

### 4.2 Cost

Let $n_s$ be the number of sphere coefficients (atoms times radial functions times $lm$). Per $k$-point, in leading powers: step 1 costs $O(M^3)$ with a dense solver or $O(M^2N)$ per sweep with an iterative one; step 3 costs $O(M^2N')$ as written, and $O(MNn_\phi)$ through (6); step 5 costs $O(N'^3)$; step 6 costs $O(n_sMN')$; step 7 costs $O(n_sN'^2)$; step 8 costs $O((2N')^3)$. The direct two-component solution costs $O((2M)^3)$, eight times the dense scalar problem. SV at $N\approx M$ pays for the complete scalar spectrum and then for a second problem of size $2M$, more than the direct solution. SVLO pays off when $N+n_\phi\ll M$.

## 5. Why the convergence differs

### 5.1 The model

The analysis concerns the lowest eigenpair $(E,x)$ of $H$ in the full basis, $\langle x|x\rangle=1$. It is carried out in a spherical model where the spin structure reduces to separate $\kappa$ channels and all matrices are real:

$$V=-Z\Big(\frac1r-\frac1R\Big)\ \ (r<R),\qquad V=0\ \ (R<r<L),\qquad P(L)=0,\qquad l=1 .$$

$V$ and $K$ are continuous at $R$, $K=\tfrac12$ outside, and $W$ vanishes outside because $V'$ does. The radial analogue of plane waves is $\sqrt{2/L}\,k_ir\,j_1(k_ir)$ with $j_1(k_iL)=0$, each an eigenfunction of the interstitial $H_0$ with energy $k_i^2/2$. There is one LO. $R$ is taken far smaller than a real muffin-tin radius so that the target is the lowest $p$ level. The bounds relative to the full basis do not need this, but it makes the full-basis value itself an upper bound to the exact level, so that the basis can be checked.

Write $x=x_L+x_\phi\phi$, where $x_L$ is the augmented-wave part. Projecting on the discarded states,

$$Q_Nx=\delta+x_\phi\,Q_N\phi,\qquad\delta\equiv Q_Nx_L. \tag{9}$$

SV has no access to either term. SVLO contains $\phi$ and $P_N\phi$, hence $Q_N\phi$, and lacks only $\delta$. The next two subsections turn this into a lower bound on the SV error and an upper bound on the SVLO error.

### 5.2 Lower bound on the SV error

Let $(\theta,y)$ be the lowest SV pair, $\langle y|y\rangle=1$, so $\langle y|H-\theta|y\rangle=0$. Take $W\le0$ and $\varepsilon_1$ non-degenerate. Then $\theta\le\varepsilon_1+W_{11}\le\varepsilon_1<\varepsilon_n$ for $n>N$. Define

$$r_n=\langle\psi_n|W|y\rangle,\qquad\eta=\sum_{n>N}\frac{r_n}{\theta-\varepsilon_n}\,\psi_n,\qquad\Gamma_N=\sum_{n>N}\frac{r_n^2}{\varepsilon_n-\theta}\ \ge0 .$$

Evaluate $H-\theta$ on $z=y+\eta$. The vectors $y$ and $\eta$ lie in orthogonal eigenspaces of $H_0$, so the cross term contains only $W$: $\langle y|H-\theta|\eta\rangle=\sum r_n^2/(\theta-\varepsilon_n)=-\Gamma_N$. The diagonal term is $\langle\eta|H_0-\theta|\eta\rangle+\langle\eta|W|\eta\rangle$, whose first part is $\sum(\varepsilon_n-\theta)\,r_n^2/(\varepsilon_n-\theta)^2=\Gamma_N$. Collecting,

$$\langle z|H-\theta|z\rangle=0-2\Gamma_N+\Gamma_N+\langle\eta|W|\eta\rangle=-\Gamma_N+\langle\eta|W|\eta\rangle .$$

The variational principle in the full space gives $E-\theta\le\langle z|H-\theta|z\rangle/\langle z|z\rangle$ with $\langle z|z\rangle=1+\|\eta\|^2$. Dropping $\langle\eta|W|\eta\rangle\le0$ only weakens the inequality:

$$\theta^{\rm SV}_N-E\ \ge\ \frac{\Gamma_N}{1+\|\eta\|^2}. \tag{10}$$

$\Gamma_N$ is the second-order energy from the discarded states. Its source is $Wy$, in which $W$ falls as $r^{-1}$ for $r\ll Z/2c^2$ and as $r^{-3}$ for $r\gg Z/2c^2$; where $y$ grows roughly as $r^2$, the source falls roughly as $1/r$. The source is thus weighted towards much smaller $r$ than $y$, and the low eigenstates, which are smooth there, represent it poorly. How $\Gamma_N$ is distributed over $n$ is a property of the basis and is computed in section 6. For $W$ of either sign, (10) holds with $\Gamma_N-\langle\eta|W|\eta\rangle$ in the numerator, provided $\theta<\varepsilon_{N+1}$.

### 5.3 Upper bound on the SVLO error

The vector $\bar y=x-\delta=P_Nx_L+x_\phi\phi$ lies in the SVLO space. Since $\langle f|H-E|x\rangle=0$ for every $f$ in the full space, three of the four terms in $\langle x-\delta|H-E|x-\delta\rangle$ vanish and

$$\langle\bar y|H-E|\bar y\rangle=\langle\delta|H_0-E|\delta\rangle+\langle\delta|W|\delta\rangle .$$

Expand $\delta=\sum_{n>N}d_n\psi_n$ with $d_n=\langle\psi_n|x_L\rangle$. Because $x_L$ is in the basis, $\sigma_n\equiv\langle\psi_n|H_0-E|x_L\rangle=(\varepsilon_n-E)d_n$, and $\langle\delta|H_0-E|\delta\rangle=\sum(\varepsilon_n-E)d_n^2=\sum\sigma_n^2/(\varepsilon_n-E)$. With $W\le0$,

$$\theta^{\rm SVLO}_N-E\ \le\ \frac{1}{\|x-\delta\|^2}\sum_{n>N}\frac{\sigma_n^2}{\varepsilon_n-E}. \tag{11}$$

For indefinite $W$ the term $\langle\delta|W|\delta\rangle$ stays in the numerator; it is also quadratic in $\delta$.

The same argument applied to SV, with trial vector $P_Nx$, has $Q_Nx$ in place of $\delta$ and $(\varepsilon_n-E)\langle\psi_n|x\rangle=-\langle\psi_n|W|x\rangle$ in place of $\sigma_n$. At $N=1$ the trial vector is the only direction available, so there

$$\theta^{\rm SV}_1-E=\frac{\langle Q_1x|H-E|Q_1x\rangle}{\|P_1x\|^2} \tag{12}$$

is an equality.

This part has set up the SVLO scheme and, for the lowest state with $W\le0$, derived a lower bound on the SV error and an upper bound on the SVLO error. It remains to identify the source $\sigma_n$ in the SVLO bound, to test the bounds numerically in the radial model, and to examine stability and failure modes.
